# Hysteresis loss of a ferroelectric film in one full cycle: verification in Python

```python
"""
Result under test: a ferroelectric film taken round a full, saturated,
rectangular hysteresis loop loses W = 4 * Pr * Ec * area * thickness as heat.
Pr: remanent polarization, Ec: coercive field, E: field in the film,
D = eps*E + P: displacement, P: switching polarization,
eps: linear background permittivity. SI units are used internally.
Losses are computed from simulated loops and compared with closed formulas.
Material inputs are rough values typical of hafnium zirconium oxide.
"""
import numpy as np
from scipy.constants import epsilon_0, elementary_charge, Boltzmann
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal

MV_CM = 1e8        # V/m in one MV/cm
UC_CM2 = 1e-2      # C/m^2 in one uC/cm^2
FJ = 1e-15
NM = 1e-9

thickness = 10 * NM
side = 100 * NM
area = side**2
volume = area * thickness
Ec = 1.0 * MV_CM
Pr = 20.0 * UC_CM2
eps_r = 30.0
eps = eps_r * epsilon_0
drive_voltage = 2.0
drive_field = drive_voltage / thickness
loss = 4 * Pr * Ec * volume


def closed_area(x, y):
    """Integral of x dy along a sampled path."""
    return float(np.sum(0.5 * (x[1:] + x[:-1]) * np.diff(y)))


def triangle(amplitude, n):
    up = np.linspace(-amplitude, amplitude, n)
    return np.concatenate([up, up[-2::-1]])


def switching_loop(up_fields, down_fields, amplitude, n=8001):
    """Regions switch up at up_fields and down at down_fields."""
    field = triangle(amplitude, n)
    state = -np.ones(len(up_fields))
    pol = np.empty(len(field))
    for k, e in enumerate(field):
        state[e >= up_fields] = 1.0
        state[e <= down_fields] = -1.0
        pol[k] = Pr * state.mean()
    return field, pol


# --- sharp loop, with and without the linear dielectric part
E1, P1 = switching_loop(np.array([Ec]), np.array([-Ec]), drive_field)
sharp_loss = volume * closed_area(E1, P1 + eps * E1)
sharp_loss_no_linear = volume * closed_area(E1, P1)
# the finite field step displaces each jump by at most half a step
assert abs(sharp_loss / loss - 1) < 1e-3
assert abs(sharp_loss - sharp_loss_no_linear) < 1e-9 * loss

# --- a drive below the coercive field must give no loss
E0, P0 = switching_loop(np.array([Ec]), np.array([-Ec]), 0.9 * Ec)
weak_loss = volume * closed_area(E0, P0 + eps * E0)
assert abs(weak_loss) < 1e-9 * loss

# --- spread of half-widths and of internal bias fields
width = 1.0 * MV_CM
bias_max = 0.3 * MV_CM
n_half, n_bias = 100, 20
half = Ec + width * ((np.arange(n_half) + 0.5) / n_half - 0.5)
bias = bias_max * (2 * (np.arange(n_bias) + 0.5) / n_bias - 1)
half_grid, bias_grid = [g.ravel() for g in np.meshgrid(half, bias)]
E2, P2 = switching_loop(half_grid + bias_grid, -half_grid + bias_grid,
                        drive_field)
D2 = P2 + eps * E2
spread_loss = volume * closed_area(E2, D2)
assert abs(spread_loss / loss - 1) < 1e-3
n_up = len(E2) // 2 + 1
falling_E, falling_D = E2[n_up - 1:], D2[n_up - 1:]
remanence_read = np.interp(0.0, falling_E[::-1], falling_D[::-1])
assert abs(remanence_read / Pr - 1) < 1e-3
Ec_read = np.interp(0.0, D2[:n_up], E2[:n_up])
Ec_read_formula = Ec / (1 + eps * width / (2 * Pr))
# the finite number of regions makes the simulated curve slightly stepped
assert abs(Ec_read / Ec_read_formula - 1) < 5e-3

# --- Landau loop in reduced units p = P/Pr, e = E/Ec
k_landau = 1.5 * np.sqrt(3)
e_path = triangle(2.0, 4002)


def real_roots(e):
    r = np.roots([k_landau, 0.0, -k_landau, -e])
    return r.real[np.abs(r.imag) < 1e-7]


p_now = real_roots(e_path[0]).min()
p_path = []
for e in e_path:
    r = real_roots(e)
    p_now = r[np.argmin(np.abs(r - p_now))]
    p_path.append(p_now)
landau_ratio = closed_area(e_path, np.array(p_path)) / 4
# the finite field step displaces the jumps slightly
assert abs(landau_ratio - 9 * np.sqrt(3) / 16) < 1e-3


def damped_cycle(damping):
    """Work and frictional heat of one settled cycle, units of 4 Pr Ec."""
    def rhs(phase, y):
        e = 2.0 * np.sin(phase)
        rate = (e - k_landau * (y[0]**3 - y[0])) / damping
        return [rate, e * rate, damping * rate**2]
    start = np.pi / 2
    y = [real_roots(2.0).max(), 0.0, 0.0]
    for _ in range(2):
        sol = solve_ivp(rhs, (start, start + 2 * np.pi), [y[0], 0.0, 0.0],
                        method="LSODA", rtol=1e-9, atol=1e-11,
                        max_step=0.02)
        assert sol.success
        y = sol.y[:, -1]
    return y[1] / 4, y[2] / 4


slow_damping, fast_damping = 0.01, 0.04
work_slow, heat_slow = damped_cycle(slow_damping)
work_fast, heat_fast = damped_cycle(fast_damping)
assert abs(work_slow - heat_slow) < 1e-5
assert abs(work_fast - heat_fast) < 1e-5
assert landau_ratio < heat_slow < heat_fast

# --- square-wave drive through a series resistor
capacitance = eps * area / thickness
resistance = 1e5
coercive_voltage = Ec * thickness
dt = resistance * capacitance / 2000
v, switched, heat_resistor, heat_film = -drive_voltage, 0.0, 0.0, 0.0
while drive_voltage - v > 1e-6 * drive_voltage:
    current = (drive_voltage - v) / resistance
    heat_resistor += current**2 * resistance * dt
    if v >= coercive_voltage and switched < 2 * Pr * area:
        switched += current * dt
        heat_film += v * current * dt
    else:
        v += current * dt / capacitance
heat_resistor *= 2      # the two half cycles are mirror images
heat_film *= 2
supply_energy = 4 * drive_voltage * area * (Pr + eps * drive_field)
# the explicit time step is 1/2000 of the circuit time constant
assert abs((heat_resistor + heat_film) / supply_energy - 1) < 2e-3
assert abs(heat_film / loss - 1) < 2e-3

# --- silicon dioxide interlayer in a gate stack
eps_layer = 3.9 * epsilon_0
layer_thickness = 1 * NM
stack_voltage = E2 * thickness + D2 * layer_thickness / eps_layer
stack_loss = area * closed_area(stack_voltage, D2)
assert abs(stack_loss / spread_loss - 1) < 1e-8
layer_field = Pr / eps_layer
layer_breakdown = 10 * MV_CM
D_limit = eps_layer * layer_breakdown
assert eps * Ec < D_limit < Pr
D_path = triangle(D_limit, 20001)
E_film = np.empty_like(D_path)
E_film[0] = -Ec
for j in range(1, len(D_path)):
    trial = E_film[j - 1] + (D_path[j] - D_path[j - 1]) / eps
    E_film[j] = min(Ec, max(-Ec, trial))
limited_loss = volume * closed_area(E_film, D_path)
limited_formula = 4 * Ec * (D_limit - eps * Ec) * volume
assert abs(limited_loss / limited_formula - 1) < 2e-3

# --- self-heating, one face held cold and the other insulated
heat_capacity = 2.7e6      # J/(m^3 K), rough
conductivity = 1.0         # W/(m K), rough
temperature_rise = loss / volume / heat_capacity
cells = 200
diagonal = np.full(cells, 2.0)
diagonal[0], diagonal[-1] = 1.0, 3.0
lowest = eigh_tridiagonal(diagonal, -np.ones(cells - 1), select="i",
                          select_range=(0, 0))[0][0] * cells**2
cooling_time = thickness**2 * heat_capacity / (conductivity * lowest)
cooling_formula = (4 * thickness**2 * heat_capacity
                   / (np.pi**2 * conductivity))
assert abs(cooling_time / cooling_formula - 1) < 1e-3

# --- sensitivities with rough assumed inputs
rate_exponent = 0.05
rate_factor = (1e6 / 1e3)**rate_exponent
assert rate_factor * Ec < drive_field
leak_density = 1e-5 * 1e4      # A/m^2, from 1e-5 A/cm^2
leak_energy = leak_density * area * drive_voltage * 1e-6
assert leak_energy < 1e-3 * loss
film_breakdown = 4 * MV_CM

print(f"thickness: {thickness/NM:.0f} nm, side: {side/NM:.0f} nm")
print(f"film volume: {volume/NM**3:.3g} nm^3")
print(f"coercive field: {Ec/MV_CM:.1f} MV/cm")
print(f"remanence: {Pr/UC_CM2:.1f} uC/cm^2")
print(f"relative permittivity (rough): {eps_r:.0f}")
print(f"coercive voltage: {coercive_voltage:.2f} V")
print(f"charge per reversal 2 Pr A: {2*Pr*area/1e-15:.2f} fC")
print(f"loss density 4 Pr Ec: {loss/volume/1e6:.1f} J/cm^3")
print(f"loss per cycle, formula: {loss/FJ:.3f} fJ")
print(f"loss per cycle, sharp loop: {sharp_loss/FJ:.3f} fJ")
print(f"same in eV: {loss/elementary_charge:.3g} eV")
print(f"loss / kT at 300 K: {loss/(Boltzmann*300):.3g}")
print(f"loss at 0.9 Ec drive: {abs(weak_loss)/FJ:.3f} fJ")
print(f"spread of half-widths, full width: {width/MV_CM:.1f} MV/cm")
print(f"bias fields up to +/-: {bias_max/MV_CM:.1f} MV/cm")
print(f"loss, spread loop: {spread_loss/FJ:.3f} fJ")
print(f"field read at D=0, simulated: {Ec_read/MV_CM:.3f} MV/cm")
print(f"field read at D=0, formula: {Ec_read_formula/MV_CM:.3f} MV/cm")
print(f"loss if that field is used: {loss*Ec_read/Ec/FJ:.2f} fJ")
print(f"Landau loop / rectangle: {landau_ratio:.4f}")
print(f"static Landau loss: {landau_ratio*loss/FJ:.2f} fJ")
print(f"reduced damping, slow and fast: {slow_damping}, {fast_damping}")
print(f"damped Landau work, slow: {work_slow*loss/FJ:.3f} fJ")
print(f"damped Landau heat, slow: {heat_slow*loss/FJ:.3f} fJ")
print(f"damped Landau work, fast: {work_fast*loss/FJ:.3f} fJ")
print(f"damped Landau heat, fast: {heat_fast*loss/FJ:.3f} fJ")
print(f"assumed rate exponent of Ec: {rate_exponent}")
print(f"Ec factor, 1 kHz to 1 MHz: {rate_factor:.2f}")
print(f"loss with that factor: {loss*rate_factor/FJ:.1f} fJ")
print(f"square-wave drive: {drive_voltage:.1f} V")
print(f"drive field: {drive_field/MV_CM:.1f} MV/cm")
print(f"film breakdown (rough): {film_breakdown/MV_CM:.0f} MV/cm")
print(f"linear part eps*E at drive: {eps*drive_field/UC_CM2:.2f} uC/cm^2")
print(f"supply energy per cycle, formula: {supply_energy/FJ:.2f} fJ")
print(f"heat in film, simulated: {heat_film/FJ:.2f} fJ")
print(f"heat in resistor, simulated: {heat_resistor/FJ:.2f} fJ")
print(f"assumed leakage: {leak_density/1e4:.0e} A/cm^2")
print(f"leakage bound, 1 us cycle: {leak_energy/FJ:.1e} fJ")
print(f"heat capacity (rough): {heat_capacity/1e6:.1f} J/(cm^3 K)")
print(f"heat conductivity (rough): {conductivity:.1f} W/(m K)")
print(f"adiabatic rise per cycle: {temperature_rise:.1f} K")
print(f"cooling time: {cooling_time/1e-9:.2f} ns")
print(f"electrons to balance Pr: {Pr/elementary_charge/1e4:.3g} /cm^2")
print(f"SiO2 relative permittivity: {eps_layer/epsilon_0:.1f}")
print(f"SiO2 field at D=Pr: {layer_field/MV_CM:.1f} MV/cm")
print(f"SiO2 thickness: {layer_thickness/NM:.1f} nm")
print(f"SiO2 voltage at D=Pr: {layer_field*layer_thickness:.2f} V")
print(f"SiO2 breakdown (rough): {layer_breakdown/MV_CM:.0f} MV/cm")
print(f"D at SiO2 breakdown: {D_limit/UC_CM2:.2f} uC/cm^2")
print(f"linear part eps*Ec: {eps*Ec/UC_CM2:.2f} uC/cm^2")
print(f"loss at that D limit, simulated: {limited_loss/FJ:.3f} fJ")
print(f"loss at that D limit, formula: {limited_formula/FJ:.3f} fJ")
print("finished without a failed check")
```

Running it gives:

```
thickness: 10 nm, side: 100 nm
film volume: 1e+05 nm^3
coercive field: 1.0 MV/cm
remanence: 20.0 uC/cm^2
relative permittivity (rough): 30
coercive voltage: 1.00 V
charge per reversal 2 Pr A: 4.00 fC
loss density 4 Pr Ec: 80.0 J/cm^3
loss per cycle, formula: 8.000 fJ
loss per cycle, sharp loop: 7.998 fJ
same in eV: 4.99e+04 eV
loss / kT at 300 K: 1.93e+06
loss at 0.9 Ec drive: 0.000 fJ
spread of half-widths, full width: 1.0 MV/cm
bias fields up to +/-: 0.3 MV/cm
loss, spread loop: 7.998 fJ
field read at D=0, simulated: 0.940 MV/cm
field read at D=0, formula: 0.938 MV/cm
loss if that field is used: 7.52 fJ
Landau loop / rectangle: 0.9741
static Landau loss: 7.79 fJ
reduced damping, slow and fast: 0.01, 0.04
damped Landau work, slow: 8.441 fJ
damped Landau heat, slow: 8.441 fJ
damped Landau work, fast: 9.381 fJ
damped Landau heat, fast: 9.381 fJ
assumed rate exponent of Ec: 0.05
Ec factor, 1 kHz to 1 MHz: 1.41
loss with that factor: 11.3 fJ
square-wave drive: 2.0 V
drive field: 2.0 MV/cm
film breakdown (rough): 4 MV/cm
linear part eps*E at drive: 5.31 uC/cm^2
supply energy per cycle, formula: 20.25 fJ
heat in film, simulated: 8.00 fJ
heat in resistor, simulated: 12.25 fJ
assumed leakage: 1e-05 A/cm^2
leakage bound, 1 us cycle: 2.0e-06 fJ
heat capacity (rough): 2.7 J/(cm^3 K)
heat conductivity (rough): 1.0 W/(m K)
adiabatic rise per cycle: 29.6 K
cooling time: 0.11 ns
electrons to balance Pr: 1.25e+14 /cm^2
SiO2 relative permittivity: 3.9
SiO2 field at D=Pr: 57.9 MV/cm
SiO2 thickness: 1.0 nm
SiO2 voltage at D=Pr: 5.79 V
SiO2 breakdown (rough): 10 MV/cm
D at SiO2 breakdown: 3.45 uC/cm^2
linear part eps*Ec: 2.66 uC/cm^2
loss at that D limit, simulated: 0.319 fJ
loss at that D limit, formula: 0.319 fJ
finished without a failed check
```
